# Exact linearization of the inverse-square kick-out diffusion equation

To predict how a kick-out dopant such as gold enters silicon, one must decide whether to step a strongly nonlinear diffusion equation through time, or to solve one scalar equation and evaluate an error function. The second route is open when the diffusivity varies as the inverse square of the substitutional concentration, the crystal starts with a uniform nonzero concentration and is thick enough to count as a half-space, and the surface concentration is held fixed. It requires the right definition of cumulative content, and a boundary that moves in the new coordinate.

## 1. Model and assumptions

Let $C_s,C_i,C_I$ be the concentrations of substitutional dopant, interstitial dopant and self-interstitials. The superscript eq marks equilibrium with the surface. The equations are classical and hold in any consistent units. Four assumptions define the model.

1. The reaction $A_i\rightleftharpoons A_s+I$ is in local equilibrium, so $C_sC_I/C_i$ is constant at fixed temperature.
2. Interstitial dopant arrives so fast that $C_i=C_i^{eq}$ everywhere.
3. Substitutional atoms do not move. Vacancies and internal sinks for self-interstitials are left out.
4. The storage of self-interstitials is negligible beside that of substitutional atoms.

Write $u=C_s$ and $K=C_I^{eq}C_s^{eq}$. The first two assumptions give $C_I=K/u$. Each kick-out event creates one $A_s$ and one $I$, so the reaction leaves $C_I-C_s$ unchanged, and only self-interstitial diffusion alters it:
$$(C_I-C_s)_t=D_I\,C_{I,xx}.$$
Since $(K/u)_t=-Ku^{-2}u_t$ and $(K/u)_x=-Ku^{-2}u_x$, a change of sign on both sides gives
$$\left(1+\frac{K}{u^2}\right)u_t=(A u^{-2}u_x)_x,\qquad A=D_IC_I^{eq}C_s^{eq}.$$
Assumption 4 means $K/u^2\ll1$, and then
$$u_t=(Au^{-2}u_x)_x. \tag{1}$$
The effective diffusivity $A/u^2$ is large where there is little dopant: there $C_I=K/u$ is high, and a given relative change of $u$ drives a large self-interstitial flux. The flux in (1) is $J=-Au^{-2}u_x=D_IC_{I,x}$, minus the self-interstitial flux. The dopant itself travels as interstitials, and with $C_i$ constant its flux differs from $J$ by a function of time alone. The two agree when some plane carries neither flux, as deep in a half-space or at the midplane of a wafer treated equally on both faces.

## 2. The linearization

**Theorem 1.** Let $u>0$ be a smooth solution of (1) on an interval of $x$ and of $t$, with $A$ constant. Define $y$, up to a constant, by
$$dy=u\,dx+Au^{-2}u_x\,dt, \tag{2}$$
and let $v=1/u$. Then, as a function of $y$ and $t$,
$$v_t=Av_{yy}. \tag{3}$$
Conversely, a smooth positive solution of (3) gives a solution $u=1/v$ of (1), with depth recovered from $dx=v\,dy+Av_y\,dt$.

*Proof.* Equation (2) defines a function $y(x,t)$ if its mixed derivatives agree, that is, if $u_t=(Au^{-2}u_x)_x$. This is (1). Since $y_x=u>0$, the relation can be inverted at each time to give $x(y,t)$, with
$$x_y=\frac1u=v,\qquad x_t=-\frac{y_t}{y_x}=-Au^{-3}u_x.$$
The chain rule gives $u_x=u\,u_y$, and $u=1/v$ gives $u_y=-u^2v_y$. Hence
$$u_x=-u^3v_y,\qquad x_t=Av_y. \tag{4}$$
Equating the mixed derivatives of $x$ yields $v_t=(x_y)_t=(x_t)_y=Av_{yy}$.

For the converse, (3) is the condition that $dx=v\,dy+Av_y\,dt$ defines a function $x(y,t)$. As $x_y=v>0$, it can be inverted, with $y_x=u$ and $y_t=-x_t/x_y=-Auv_y$. By the first part of (4), which rests on the chain rule alone, $y_t=Au^{-2}u_x$. Equality of the mixed derivatives of $y$ is (1). $\square$

The coordinate $y$ labels planes that no content crosses, when content is taken to move with the flux $J$. Such a plane moves with velocity $J/u=-Au^{-3}u_x=Av_y$, which is $x_t$ at fixed $y$. The unknown $v$ is the length occupied per unit of areal content.

**Remark 1: the reference plane.** Suppose that content is counted from $x=0$, and let $M(t)=\int_0^tJ(0,t')\,dt'$ be the content per area that $J$ has carried through that plane. The coordinate that satisfies (2) is
$$y=\int_0^xu\,dx'-M(t),$$
because, by (1), the time derivative of the integral is $Au^{-2}u_x+J(0,t)$, and $M'$ removes the second term. The unshifted content $Y=y+M$ has $\partial y/\partial t=-M'$ at fixed $Y$, so
$$v_t=Av_{YY}-M'(t)v_Y.$$
Plain cumulative content therefore gives the heat equation when $J$ vanishes on the reference plane, as at the midplane of a wafer treated equally on both faces. At an open surface the shift is needed.

**Lemma 1: other powers.** For $u_t=(Au^{-n}u_x)_x$, with $dy=u\,dx+Au^{-n}u_x\,dt$,
$$v_t=(Av^{n-2}v_y)_y.$$

*Proof.* As before, $x_y=v$, and now $x_t=-Au^{-n-1}u_x$. Inserting $u_x=-u^3v_y$ gives $x_t=Au^{2-n}v_y=Av^{n-2}v_y$. Equate the mixed derivatives of $x$. $\square$

Among power laws this transformation gives a linear equation for $n=2$ only. A constant diffusivity, $n=0$, becomes an inverse-square one.

## 3. First case: an insulated slab

Let neither dopant nor self-interstitials cross $x=0$ or $x=L$, so that $J=0$ at both ends. Blocking the dopant alone is not enough: a face that still absorbs self-interstitials has $u_x\ne0$. With fast interstitial supply, a wafer with its source on one face then gains as much substitutional dopant near the blocked face as near the open one. The total content $Y_0=\int_0^Lu\,dx$ is then fixed, and $y$ runs from $0$ to $Y_0$. The condition $J=0$ means $u_x=0$, hence $v_y=0$ at both ends, and the cosine series of the heat equation applies:
$$v=\frac{L}{Y_0}+\sum_{m\ge1}a_m\cos\frac{m\pi y}{Y_0}\,e^{-m^2\pi^2At/Y_0^2}.$$
The constant term is the mean of $v$ over $y$, and $\int v\,dy=\int dx=L$. With $y_0(x)=\int_0^xu(x',0)\,dx'$, the same replacement of $v\,dy$ by $dx$ gives
$$a_m=\frac2{Y_0}\int_0^L\cos\frac{m\pi y_0(x)}{Y_0}\,dx.$$
If $a_1\ne0$, the last mode to fade decays at the rate $\pi^2A/Y_0^2$. With mean concentration $\bar u=Y_0/L$ this is $\pi^2(A/\bar u^2)/L^2$, the rate for a constant diffusivity taken at the mean concentration.

As a numerical case, take $A=L=1$ and $u(x,0)=1+0.7\cos\pi x+0.2\cos2\pi x$. Equation (1) was integrated directly in $x$ by finite volumes on 400 cells. At $t=0.03$ the result for $1/u$ differs from the series with 40 cosine terms by at most $2.3\times10^{-6}$, while $1/u$ itself has changed by up to $0.48$.

## 4. Second case: a surface held at fixed concentration

**Theorem 2.** Let a half-space $x>0$ start with $u=u_b>0$, and let its surface be held at $u_s>u_b$. Put $v_s=1/u_s$, $v_b=1/u_b$ and $z=y/(2\sqrt{At})$. Equation (1) has the self-similar solution
$$v=v_b-B\,\mathrm{erfc}\,z,\qquad B=\frac{v_b-v_s}{\mathrm{erfc}(-\mu)},\qquad z\ge-\mu, \tag{5}$$
with uptake $M=2\mu\sqrt{At}$, where $\mu$ is the unique positive root of
$$\sqrt\pi\,\mu e^{\mu^2}(1+\mathrm{erf}\,\mu)=\frac{u_s}{u_b}-1. \tag{6}$$
The depth belonging to $z$ is
$$x=2\sqrt{At}\,\bigl[v_bz+B\,\mathrm{ierfc}\,z\bigr],\qquad \mathrm{ierfc}\,z=\frac{e^{-z^2}}{\sqrt\pi}-z\,\mathrm{erfc}\,z. \tag{7}$$

*Proof.* By Remark 1 the surface lies at $y=-M(t)$. Seek $v=f(z)$. Then $v_t=-zf'/(2t)$ and $v_{yy}=f''/(4At)$, so (3) becomes $f''+2zf'=0$ and $f'\propto e^{-z^2}$. The conditions $f(\infty)=v_b$ and $f(-\mu)=v_s$ give (5).

The surface flux fixes $\mu$. From (4), $J=-Au^{-2}u_x=Auv_y$, so $M'=Au_sv_y$ at $y=-M$. There $M'=\mu\sqrt{A/t}$ and, since $d\,\mathrm{erfc}\,z/dz=-2e^{-z^2}/\sqrt\pi$, $v_y=Be^{-\mu^2}/\sqrt{\pi At}$. Thus
$$\mu=u_s\frac{Be^{-\mu^2}}{\sqrt\pi}. \tag{8}$$
Inserting $B$ and $\mathrm{erfc}(-\mu)=1+\mathrm{erf}\,\mu$ gives (6), because $u_s(v_b-v_s)=u_s/u_b-1$. The left side of (6) rises steadily from zero to infinity for $\mu\ge0$, so the root is unique.

Depth is $x=\int_{-M}^yv\,dy'$. Its time derivative at fixed $y$ is $Av_y(y)-Av_y(-M)+M'v_s$. The last two terms cancel by the flux condition, so $x_t=Av_y$, as Theorem 1 requires. Since $\int_z^\infty\mathrm{erfc}\,\zeta\,d\zeta=\mathrm{ierfc}\,z$,
$$\frac{x}{2\sqrt{At}}=v_b(z+\mu)-B\,\mathrm{ierfc}(-\mu)+B\,\mathrm{ierfc}\,z.$$
Here $B\,\mathrm{ierfc}(-\mu)=Be^{-\mu^2}/\sqrt\pi+\mu(v_b-v_s)$. By (8) the first term is $\mu v_s$, so the sum is $\mu v_b$, and (7) follows. $\square$

The differential equation has become linear, but the boundary problem has not: the position of the boundary depends on the solution through (6).

**Weak contrast.** For $u_s/u_b-1\ll1$, (6) gives $\mu\simeq(u_s/u_b-1)/\sqrt\pi$. With $D_b=A/u_b^2$ the uptake becomes $2(u_s-u_b)\sqrt{D_bt/\pi}$, the result for constant diffusivity.

**Strong contrast.** For large $u_s/u_b$, $\mathrm{erf}\,\mu\to1$ and $\mu^2\simeq\ln(u_s/u_b)-\ln(2\sqrt\pi\mu)$. Numerical roots of (6) are $\mu=1.68$, $2.64$ and $3.97$ for ratios of $10^2$, $10^4$ and $10^8$. At fixed $u_s$ and $t$ the half-space uptake thus diverges, slowly, as $u_b\to0$. The value $u_b=0$ is excluded, since $v$ is then infinite.

**Remark 2: a dopant-free crystal.** Assumption 4 fails before $u$ reaches zero. Suppose that fast supply brings $C_i$ to $C_i^{eq}$ in a crystal that had $C_s=0$ and $C_I=C_I^{eq}$. Local conversion then gives $C_I=C_I^{eq}+u$, and equilibrium requires $u(u+C_I^{eq})=K$. For $C_I^{eq}\ll C_s^{eq}$ the root is near $\sqrt K$, where $K/u^2$ is about one and (1) must be replaced by the equation with storage.

## 5. Gold in silicon

Consider a dislocation-free silicon wafer 700 µm thick at 1373 K, uniformly predoped with gold to $u_b=5\times10^{15}$ cm⁻³. Both faces are held at $u_s=C_s^{eq}=5\times10^{16}$ cm⁻³ for 120 s. Rough typical values for the self-interstitials are $C_I^{eq}=10^{13}$ cm⁻³ and $D_I=10^{-5}$ cm²/s. Then
$$A=10^{-5}\times10^{13}\times5\times10^{16}=5\times10^{24}\ \mathrm{cm^{-4}\,s^{-1}},$$
and the diffusivity runs from $2\times10^{-9}$ cm²/s at the surface to $2\times10^{-7}$ cm²/s in the background. The content scale is
$$2\sqrt{At}=2\sqrt{5\times10^{24}\times120}=4.90\times10^{13}\ \mathrm{cm^{-2}}.$$
The right side of (6) is $10-1=9$, with root $\mu=1.004$. The uptake per face is $M=1.004\times4.90\times10^{13}=4.92\times10^{13}$ cm⁻². A diffusivity fixed at its surface value would give $2.49\times10^{13}$ cm⁻², about half as much.

To find the depth of a chosen concentration, (5) is solved for $z$ and (7) is evaluated. At $2\times10^{16}$ cm⁻³, for example, $\mathrm{erfc}\,z/\mathrm{erfc}(-\mu)=(v_b-v)/(v_b-v_s)=(2-0.5)/(2-0.2)=0.833$, with $v$ in units of $10^{-16}$ cm³.

| $u$ (cm⁻³) | depth (µm) |
|---|---:|
| $4\times10^{16}$ | 1.2 |
| $3\times10^{16}$ | 3.3 |
| $2\times10^{16}$ | 7.9 |
| $1\times10^{16}$ | 25.9 |
| $6\times10^{15}$ | 72.1 |

A direct finite-volume solution of (1) in $x$, on 400 cells, reproduces these depths within 0.01 µm and the uptake within 0.01 %. It also shows the role of the reference plane. For $Y$ between $1.5\times10^{13}$ and $10^{14}$ cm⁻², derivatives of that solution violate the plain heat equation by up to 84 % of the largest $|v_t|$. With the term $-M'v_Y$ the mismatch is 0.02 %.

### What the model leaves out

A larger model keeps interstitial gold, self-interstitials and vacancies $V$, with $A_i+V\rightleftharpoons A_s$ also in local equilibrium. It starts from $C_I=C_I^{eq}$ and $C_V=C_V^{eq}$, and conserves $C_s+C_i$ and $C_I-C_V-C_s$ apart from diffusion. Further rough values are $C_i^{eq}=2\times10^{15}$ cm⁻³, $D_i=10^{-5}$ cm²/s, $C_V^{eq}=10^{13}$ cm⁻³ and $D_V=5\times10^{-6}$ cm²/s. With fast gold supply, small self-interstitial storage at fixed $D_IC_I^{eq}$, and no vacancies, its finite-volume solution gives the uptake of Theorem 2 within 0.1 %. The changes below are relative to that limit; the depth is that of $2\times10^{16}$ cm⁻³.

| effect restored | uptake | depth |
|---|---:|---:|
| self-interstitial storage | +5.1 % | +0.4 % |
| finite gold supply | −5.0 % | +1.9 % |
| vacancies | +7.4 % | +13.3 % |
| all three | +6.8 % | +15.6 % |

Going from 100 to 200 cells moves the values with all three effects by less than 0.05 %. The reference keeps a small residual storage and a large but finite supply; against the uptake of Theorem 2 the first entry becomes +5.2 %, while the second stays at −5.0 %.

Storage matters more than $K/u_b^2=0.02$ suggests, because the wafer starts at $C_I^{eq}$ rather than at $K/u_b=10C_I^{eq}$. Local conversion must supply the difference, $9\times10^{13}$ cm⁻³. Over the half thickness of 350 µm this is at most $3.2\times10^{12}$ cm⁻², or 6 % of $M$. This upper bound grows with wafer thickness.

Most of the vacancy effect can be read from the equations. With $C_i=C_i^{eq}$, equilibrium gives $C_V/C_V^{eq}=u/C_s^{eq}$. Vacancy diffusion then adds the constant $D_VC_V^{eq}/C_s^{eq}=10^{-9}$ cm²/s to the diffusivity. That is half the kick-out value at the surface but 0.5 % of it in the background, so in relative terms the steep shallow part of the profile is affected most. The remainder is vacancy storage, which depends on $C_V^{eq}$ itself, a poorly known quantity, and not only on the product $D_VC_V^{eq}$. The vacancy row therefore holds for the assumed $C_V^{eq}$ only, and a larger value at the same product would raise the uptake further. The sum $A/u^2+\text{constant}$ is no longer linearized by (2).

Three other neglected effects can be estimated. In the solution of (1), overlap of the two half-space profiles is negligible: the excess at the midplane is of order $10^{-5}$ % of $u_b$. Interstitial gold, by contrast, does reach the midplane during the anneal, so the corrections in the table apply to this wafer thickness. With fast gold supply, the storage correction to the uptake roughly doubles when the thickness is doubled. At the stated supply the growth is much weaker, because interstitial gold fills the thicker wafer only in part: with all three effects the uptake correction goes from about 7 % to about 8 %. The intrinsic carrier density, estimated with free-electron masses and a rough gap of 0.7 eV, is $1.3\times10^{19}$ cm⁻³, far above the gold concentration, so the field due to ionized gold should be weak if other dopants are also dilute. Dislocations must be few. Setting the sink loss $D_I\rho(C_I-C_I^{eq})t$ in the background equal to 10 % of $u_b$ gives a density $\rho\approx5\times10^3$ cm⁻². The uptake is more sensitive, because this gain builds up over the whole half thickness: at that density it is at most $1.8\times10^{13}$ cm⁻², about a third of $M$. A density below about $1.3\times10^3$ cm⁻² is enough to keep it under 10 % of $M$. Both densities hold up to a factor of order one in the sink rate.

### The real process

The parameters belong to the regime of gold in silicon near 1100 °C, but they are rough. In Theorem 2, with $u_s$ and $u_b$ fixed, depths at given concentrations scale as $\sqrt A$. Doubling $D_IC_I^{eq}$ therefore raises them by about 40 % and halving it lowers them by about 30 %, in either case more than the corrections listed for the depth of $2\times10^{16}$ cm⁻³. Nearer the surface the relative corrections to depth are larger, and can be comparable to these changes. A change in $C_s^{eq}$ also changes $u_s$, so (6) and (7) must then be evaluated anew. The high uniform predoping is a choice that keeps $K/u^2$ small, as (1) requires. In a gold-free wafer the floor of Remark 2 would be $7\times10^{14}$ cm⁻³, and the low end of the profile would need the equation with storage. Finally, $M$ counts substitutional gold alone. At the assumed $C_i^{eq}$, a half wafer filled with interstitial gold would hold $7\times10^{13}$ cm⁻², more than $M$. A measurement of total gold after cooling should therefore not be equated with $M$ without an account of what the interstitial gold has done.

Numerical values quoted here were computed with a short program.
